# Impact ionization with one donor level does not by itself give an S-shaped characteristic: test program

```python
"""
Result under test: a compensated donor model with ONE bound level,
  dn/dt = XT (M-n) + XI n (M-n) - T n (NA+n),   M = ND-NA > 0,
has exactly one positive steady density n at each field if XT > 0, T > 0,
XI >= 0 and these coefficients are single-valued functions of the field,
independent of n. The current is then single-valued too if the mobility is.
n: free electrons; ND, NA: donors, acceptors (cm^-3); XT: thermal generation
(1/s); XI: impact ionization (cm^3/s); T: capture (cm^3/s); field in V/cm.
A model with an added excited donor level serves as the contrasting case.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs: rough regime of high-purity n-GaAs at 4.2 K ----------
ND, NA = 2e14, 1e14
M = ND - NA
temp, mass, eps_r = 4.2, 0.067, 12.9
T0, X0, E0 = 1e-6, 5e-6, 8.0          # capture, ionization prefactor, field scale
mobility = 5e4                        # cm^2/Vs
X0_exc, E0_exc, relax0 = 2e-5, 2.0, 3e6   # excited level: ionization, relaxation

kT = sc.k * temp / sc.e               # eV
rydberg_eV = sc.physical_constants["Rydberg constant times hc in eV"][0]
bohr_cm = sc.physical_constants["Bohr radius"][0] * 100
Ed = rydberg_eV * mass / eps_r**2
a_donor = bohr_cm * eps_r / mass
Nc = 2 * (mass * sc.m_e * sc.k * temp / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
XT0 = T0 * Nc / 2 * np.exp(-Ed / kT)


def XI(E):
    return X0 * np.exp(-E0 / E)


def one_level(n, E, xt=XT0, cap=T0):
    return xt * (M - n) + XI(E) * n * (M - n) - cap * n * (NA + n)


def two_level(n, E, relax=relax0, exc=1.0):
    """Net rate after the steady excited population has been eliminated."""
    up = relax * 4 * np.exp(-0.75 * Ed / kT)
    xs = T0 * Nc / 8 * np.exp(-0.25 * Ed / kT)
    x1, x2 = XI(E), exc * X0_exc * np.exp(-E0_exc / E)
    gain = (xs + x2 * n) * (up + x1 * n) + x1 * relax * n
    return (M - n) * gain / (relax + up + x1 * n) - T0 * n * (NA + n)


grid = np.geomspace(1e2, M, 4000)


def brackets(rate):
    s = np.sign(rate(grid))
    return np.nonzero(s[1:] != s[:-1])[0]


def states(rate):
    return [np.exp(brentq(lambda u: rate(np.exp(u)), np.log(grid[i]),
                          np.log(grid[i + 1]), xtol=1e-13))
            for i in brackets(rate)]


def closed_form(E):
    a, b, c = XI(E) + T0, XI(E) * M - XT0 - T0 * NA, XT0 * M
    lam = np.sqrt(b * b + 4 * a * c)
    n = (b + lam) / (2 * a) if b > 0 else 2 * c / (lam - b)
    return n, lam


# ---------- uniqueness over random coefficients, with three-body capture ----
rng = np.random.default_rng(4)
x = np.geomspace(1e-14, 1.0, 3000)
n_random = 3000
for k in range(n_random):
    xt, xi, comp, c3 = 10 ** rng.uniform([-8, -4, -3, -3], [2, 4, 2, 3])
    c3 *= k % 2                       # every second case has three-body capture
    f = xt*(1-x) + xi*x*(1-x) - x*(comp+x) - c3*x*x*(comp+x)
    assert np.count_nonzero(np.diff(np.sign(f))) == 1

# ---------- example: count, closed form, monotonic current ----------
fields = np.arange(0.5, 10.001, 0.05)
current = []
for E in fields:
    r = states(lambda n: one_level(n, E))
    assert len(r) == 1
    assert abs(r[0] / closed_form(E)[0] - 1) < 1e-8
    current.append(sc.e * r[0] * mobility * E)
assert np.all(np.diff(current) > 0)
Eth = E0 / np.log(X0 * M / (T0 * NA + XT0))
# without thermal generation the positive state is absent below threshold
assert len(states(lambda n: one_level(n, 0.9 * Eth, xt=0.0))) == 0
assert len(states(lambda n: one_level(n, 1.1 * Eth, xt=0.0))) == 1

# ---------- zero-field density from Fermi statistics ----------


def neutrality(eta):                  # eta = (Fermi level - band edge)/kT
    neutral = ND / (1 + 0.5 * np.exp(-Ed / kT - eta))
    return Nc * np.exp(eta) + NA - (ND - neutral)


n_eq = Nc * np.exp(brentq(neutrality, -40, 0, xtol=1e-13))
n_zero = states(lambda n: XT0 * (M - n) - T0 * n * (NA + n))[0]
assert abs(n_eq / n_zero - 1) < 1e-5

# ---------- slope and relaxation rate ----------


def log_slope(E):
    n, lam = closed_form(E)
    return (M - n) * XI(E) * (E0 / E) / lam


for E in (4.5, Eth, 6.0):
    h = 1e-5
    hi = states(lambda n: one_level(n, E + h))[0]
    lo = states(lambda n: one_level(n, E - h))[0]
    assert abs(np.log(hi / lo) / (2 * h) * E / log_slope(E) - 1) < 1e-3


def log_rate(u, E):
    n = np.exp(u)
    return one_level(n, E) / n


u_th = np.log(states(lambda n: one_level(n, Eth))[0])
lam_th = closed_form(Eth)[1]
sol = solve_ivp(lambda t, u: log_rate(u, Eth), (0, 2 / lam_th), [u_th + 1e-4],
                method="LSODA", t_eval=[1 / lam_th, 2 / lam_th],
                rtol=1e-12, atol=1e-13)
dev = sol.y[0] - u_th
assert abs(np.log(dev[0] / dev[1]) - 1) < 1e-3
for start in (1e6, 0.99 * M):
    sol = solve_ivp(lambda t, u: log_rate(u, 6.0), (0, 1e-5), [np.log(start)],
                    method="LSODA", rtol=1e-9, atol=1e-10)
    assert abs(np.exp(sol.y[0, -1]) / closed_form(6.0)[0] - 1) < 1e-5

# ---------- field ramps: a loop without static bistability ----------
n_mark = 1e12


def crossing(ramp, first, last):
    sgn = np.sign(last - first)
    duration = abs(last - first) / ramp

    def hit(t, u):
        return u[0] - np.log(n_mark)
    hit.terminal = True
    s = solve_ivp(lambda t, u: log_rate(u, first + sgn * ramp * t),
                  (0, duration), [np.log(closed_form(first)[0])],
                  method="LSODA", events=hit, rtol=1e-9, atol=1e-10,
                  max_step=duration / 1500)
    assert len(s.t_events[0]) == 1
    return first + sgn * ramp * s.t_events[0][0]


ramps = (1e6, 1e4, 1e3)
loops = [crossing(r, 4.0, 7.0) - crossing(r, 7.0, 4.0) for r in ramps]
assert loops[0] > 3 * loops[1] > 0 and loops[1] > 3 * loops[2] > 0

# ---------- contrasting model with an excited level ----------
counts = np.array([len(brackets(lambda n: two_level(n, E))) for E in fields])
inside = np.nonzero(counts == 3)[0]
assert len(inside) > 2 and np.all(np.diff(inside) == 1)
assert set(counts) == {1, 3}


def edge(outside, within):
    for _ in range(30):
        mid = (outside + within) / 2
        if len(brackets(lambda n: two_level(n, mid))) == 3:
            within = mid
        else:
            outside = mid
    return within


E_hold = edge(fields[inside[0] - 1], fields[inside[0]])
E_switch = edge(fields[inside[-1] + 1], fields[inside[-1]])
E_mid = (E_hold + E_switch) / 2
three = states(lambda n: two_level(n, E_mid))
for E in fields:                      # remove either ingredient: one state again
    assert len(brackets(lambda n: two_level(n, E, exc=0.0))) == 1
    assert len(brackets(lambda n: two_level(n, E, relax=1e13))) == 1
for E in (3.0, 8.0):
    r = states(lambda n: two_level(n, E, relax=1e13))[0]
    assert abs(r / closed_form(E)[0] - 1) < 1e-3


def populations(t, y):
    """Full kinetics of free and excited electrons, both in units of M."""
    n, n2 = y * M
    n1 = M - n - n2
    up = relax0 * 4 * np.exp(-0.75 * Ed / kT)
    xs = T0 * Nc / 8 * np.exp(-0.25 * Ed / kT)
    x1, x2 = XI(E_mid), X0_exc * np.exp(-E0_exc / E_mid)
    capture = T0 * n * (NA + n)
    dn = xs * n2 + x1 * n * n1 + x2 * n * n2 - capture
    dn2 = up * n1 - relax0 * n2 - xs * n2 - x2 * n * n2 + capture
    return [dn / M, dn2 / M]


finals = []
for start, target in (([1e6 / M, 0.0], three[0]), ([0.5, 0.1], three[2])):
    s = solve_ivp(populations, (0, 1e-3), start, method="LSODA",
                  rtol=1e-9, atol=1e-15)
    finals.append(s.y[0, -1] * M)
    assert abs(finals[-1] / target - 1) < 1e-4

# ---------- size of neglected effects ----------
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r)      # V m


def lowering(E):                      # barrier lowering of an isolated donor along the field, eV
    return 2 * np.sqrt(coul * E * 100)


saddle = minimize_scalar(lambda r: coul / (r * 1e-9) + Eth * 100 * r * 1e-9,
                         bounds=(10, 5000), method="bounded")
assert abs(saddle.fun / lowering(Eth) - 1) < 1e-5
tau_energy = 1e-9                     # s, rough energy relaxation time


def electron_temp(E):
    return temp + mobility * E**2 * tau_energy / (1.5 * sc.k / sc.e)


def hot_capture(E):                   # assumed power law for weaker capture
    return T0 * (temp / electron_temp(E))**1.5


E_hot = brentq(lambda E: XI(E) * M - hot_capture(E) * NA, 1.0, 8.0)
for E in fields:
    xt_E = XT0 * np.exp(lowering(E) / kT)
    assert len(brackets(lambda n: one_level(n, E, xt_E, hot_capture(E)))) == 1
F = 8.0 / (2 * Ed / a_donor)          # field in donor atomic units
rate_unit = 2 * Ed * sc.e / sc.hbar
log_tunnel = np.log10(4 / F * rate_unit) - 2 / (3 * F) / np.log(10)
n8 = closed_form(8.0)[0]
power = sc.e * n8 * mobility * 64.0
film, substrate, kappa = 1e-3, 0.04, 1.0   # cm, cm, W/(cm K), rough
dT = power * film * substrate / kappa

# ---------- printed numbers ----------
print(f"donors, acceptors: {ND:.1e}, {NA:.1e} cm^-3; M = {M:.1e} cm^-3")
print(f"temperature {temp} K, kT = {kT*1e3:.3f} meV, mobility {mobility:.0f} cm2/Vs")
print(f"mass {mass} m_e, relative permittivity {eps_r}")
print(f"donor binding {Ed*1e3:.2f} meV, donor radius {a_donor*1e7:.2f} nm")
print(f"band density Nc = {Nc:.3e} cm^-3")
print(f"capture T = {T0:.1e} cm3/s, thermal generation XT = {XT0:.1f} 1/s")
print(f"ionization X0 = {X0:.1e} cm3/s, E0 = {E0} V/cm")
print(f"random coefficient sets with exactly one state: {n_random}")
print(f"zero-field n: kinetics {n_zero:.4e}, Fermi statistics {n_eq:.4e} cm^-3")
print(f"threshold field (b = 0): {Eth:.4f} V/cm")
print("field V/cm | XI cm3/s | n cm^-3 | j A/cm2 | dln n/dln E | 1/lambda s")
for E in (3.0, 4.5, Eth, 5.5, 8.0):
    n, lam = closed_form(E)
    print(f"{E:.3f} | {XI(E):.3e} | {n:.3e} | {sc.e*n*mobility*E:.3e} | "
          f"{log_slope(E):.2f} | {1/lam:.2e}")
for r, w in zip(ramps, loops):
    print(f"ramp {r:.0e} V/cm/s: loop width at n = {n_mark:.0e} cm^-3: {w:.5f} V/cm")
print(f"excited level: X0 {X0_exc:.1e} cm3/s, E0 {E0_exc} V/cm, relaxation {relax0:.1e} 1/s")
print(f"two-level model, three states from {E_hold:.3f} to {E_switch:.3f} V/cm")
print(f"its states at {E_mid:.3f} V/cm: " + ", ".join(f"{v:.3e}" for v in three) + " cm^-3")
print(f"time integration from low, high start: {finals[0]:.3e}, {finals[1]:.3e} cm^-3")
print(f"one-level state at the same field: {closed_form(E_mid)[0]:.3e} cm^-3")
print("states without excited-level impact ionization, all fields: 1")
print(f"isolated-donor barrier lowering at threshold {lowering(Eth)*1e3:.3f} meV, "
      f"XT factor up to {np.exp(lowering(Eth)/kT):.2f}")
print(f"energy relaxation time (rough) {tau_energy*1e9:.1f} ns")
print(f"electron temperature at cold threshold (fixed mobility, no ionization loss) {electron_temp(Eth):.1f} K")
print(f"threshold with weakened capture {E_hot:.3f} V/cm, "
      f"capture factor there {hot_capture(E_hot)/T0:.3f}")
print(f"log10 of isolated-donor tunnelling rate in 1/s at 8 V/cm: {log_tunnel:.0f}")
print(f"degeneracy n/Nc at 8 V/cm: {n8/Nc:.4f}")
print(f"donor overlap ND^(1/3) * radius: {ND**(1/3)*a_donor:.4f}")
print(f"film {film*1e4:.0f} um, substrate {substrate*1e4:.0f} um, kappa {kappa} W/cm/K (rough)")
print(f"Joule power at 8 V/cm {power:.2f} W/cm3, substrate temperature drop {dT:.1e} K")
print(f"relative XT change from that drop: {Ed/kT/temp*dT:.1e}")
print("checks complete")
```

Running it gives:

```
donors, acceptors: 2.0e+14, 1.0e+14 cm^-3; M = 1.0e+14 cm^-3
temperature 4.2 K, kT = 0.362 meV, mobility 50000 cm2/Vs
mass 0.067 m_e, relative permittivity 12.9
donor binding 5.48 meV, donor radius 10.19 nm
band density Nc = 7.209e+14 cm^-3
capture T = 1.0e-06 cm3/s, thermal generation XT = 96.3 1/s
ionization X0 = 5.0e-06 cm3/s, E0 = 8.0 V/cm
random coefficient sets with exactly one state: 3000
zero-field n: kinetics 9.6300e+07, Fermi statistics 9.6300e+07 cm^-3
threshold field (b = 0): 4.9707 V/cm
field V/cm | XI cm3/s | n cm^-3 | j A/cm2 | dln n/dln E | 1/lambda s
3.000 | 3.474e-07 | 1.476e+08 | 3.546e-06 | 1.42 | 1.53e-08
4.500 | 8.451e-07 | 6.215e+08 | 2.240e-05 | 9.70 | 6.45e-08
4.971 | 1.000e-06 | 6.939e+10 | 2.763e-03 | 579.45 | 3.60e-06
5.500 | 1.168e-06 | 7.730e+12 | 3.406e-01 | 9.35 | 5.97e-08
8.000 | 1.839e-06 | 2.956e+13 | 1.895e+00 | 1.54 | 1.19e-08
ramp 1e+06 V/cm/s: loop width at n = 1e+12 cm^-3: 0.73856 V/cm
ramp 1e+04 V/cm/s: loop width at n = 1e+12 cm^-3: 0.01074 V/cm
ramp 1e+03 V/cm/s: loop width at n = 1e+12 cm^-3: 0.00099 V/cm
excited level: X0 2.0e-05 cm3/s, E0 2.0 V/cm, relaxation 3.0e+06 1/s
two-level model, three states from 1.677 to 3.706 V/cm
its states at 2.691 V/cm: 1.693e+08, 8.074e+11, 7.857e+13 cm^-3
time integration from low, high start: 1.693e+08, 7.857e+13 cm^-3
one-level state at the same field: 1.294e+08 cm^-3
states without excited-level impact ionization, all fields: 1
isolated-donor barrier lowering at threshold 0.471 meV, XT factor up to 3.68
energy relaxation time (rough) 1.0 ns
electron temperature at cold threshold (fixed mobility, no ionization loss) 13.8 K
threshold with weakened capture 3.116 V/cm, capture factor there 0.384
log10 of isolated-donor tunnelling rate in 1/s at 8 V/cm: -372
degeneracy n/Nc at 8 V/cm: 0.0410
donor overlap ND^(1/3) * radius: 0.0596
film 10 um, substrate 400 um, kappa 1.0 W/cm/K (rough)
Joule power at 8 V/cm 15.16 W/cm3, substrate temperature drop 6.1e-04 K
relative XT change from that drop: 2.2e-03
checks complete
```
